# Steady Populations and Additive Waiting Times in Silicon Fluorination: a program that tests the result

```python
# Result under test: a silicon site passes irreversibly through the states
# 0, 1, 2, 3 (number of bound F atoms) and 4 (SiF4 not yet departed), then
# is renewed as a bare site. With exit rates k_j and waiting times 1/k_j:
#   steady population p_j = (1/k_j) / T,  mean cycle time T = sum_j 1/k_j,
#   renewal rate per site J = 1/T.
# Generators act on column vectors of populations: dp/dt = Q p.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm


def add_transition(Q, source, target, rate):
    Q[target, source] += rate
    Q[source, source] -= rate


def ring_generator(rates):
    size = len(rates)
    Q = np.zeros((size, size))
    for j, rate in enumerate(rates):
        add_transition(Q, j, (j + 1) % size, rate)
    return Q


def steady_population(Q):
    # One balance equation is redundant; normalization takes its place.
    A = Q.copy()
    A[0, :] = 1.0
    b = np.zeros(len(Q))
    b[0] = 1.0
    return np.linalg.solve(A, b)


# Symbolic null vector of the five-state generator
ks = sp.symbols("k0:5", positive=True)
Qs = sp.zeros(5, 5)
for j in range(5):
    Qs[j, j] -= ks[j]
    Qs[(j + 1) % 5, j] += ks[j]
null_vectors = Qs.nullspace()
assert len(null_vectors) == 1
null = null_vectors[0] / sum(null_vectors[0])
cycle_symbolic = sum(1 / k for k in ks)
for j in range(5):
    assert sp.simplify(null[j] - 1 / (ks[j] * cycle_symbolic)) == 0

# Approach to the steady state from every pure initial state
k = np.array([3.0, 0.8, 1.7, 0.5, 2.4])
tau = 1 / k
T = tau.sum()
Q = ring_generator(k)
late = expm(60 * Q)
assert np.allclose(late, np.tile((tau / T)[:, None], (1, 5)), atol=1e-9)
rng = np.random.default_rng(7)
P = expm(Q)
delta = P.min()
assert delta > 0
for _ in range(200):
    u = rng.normal(size=5)
    u -= u.mean()
    assert abs(P @ u).sum() <= (1 - 5 * delta) * abs(u).sum() + 1e-12

# First-passage time from the survival curve of a site that is not restarted
Q_once = Q.copy()
Q_once[0, 4] = 0.0
t = np.linspace(0, 80, 8001)
step_once, step_ring = expm(Q_once * t[1]), expm(Q * t[1])
once, ring = np.zeros((len(t), 5)), np.zeros((len(t), 5))
once[0, 0] = ring[0, 0] = 1.0
for n in range(1, len(t)):
    once[n] = step_once @ once[n - 1]
    ring[n] = step_ring @ ring[n - 1]
survival = once.sum(axis=1)
mean_time = simpson(survival, x=t)
variance = simpson(2 * t * survival, x=t) - mean_time**2
assert np.allclose(simpson(once, x=t, axis=0), tau, rtol=1e-6)
assert np.isclose(mean_time, T, rtol=1e-6)
assert np.isclose(variance, (tau**2).sum(), rtol=1e-6)
# The expected renewal count follows t/T up to a bounded offset
renewals = simpson(k[4] * ring[:, 4], x=t)
assert abs(renewals - t[-1] / T) < 1
late_part = t >= 40
late_rate = simpson(k[4] * ring[late_part, 4], x=t[late_part]) / 40
assert np.isclose(late_rate, 1 / T, rtol=1e-6)

# Sensitivities by central differences of the numerical steady state
p = steady_population(Q)
h = 1e-5
for j in range(5):
    up, down = k.copy(), k.copy()
    up[j] *= np.exp(h)
    down[j] *= np.exp(-h)
    p_up = steady_population(ring_generator(up))
    p_down = steady_population(ring_generator(down))
    slope = np.log(p_up / p_down) / (2 * h)
    assert np.allclose(slope, p[j] - np.eye(5)[j], atol=1e-7)
    slope_J = np.log(up[4] * p_up[4] / (down[4] * p_down[4])) / (2 * h)
    assert np.isclose(slope_J, p[j], atol=1e-7)

# A reverse step destroys the equality of the products k_j p_j
Q_reverse = Q.copy()
add_transition(Q_reverse, 2, 1, 0.4)
products = k * steady_population(Q_reverse)
assert np.ptp(products) / products.mean() > 0.01

# Random impacts with reaction probabilities, departure taken as immediate
s_test = np.array([0.5, 0.2, 0.1, 0.25])
impact_test = 3.0
state = np.zeros(20000, dtype=int)
time_in_state = np.zeros(4)
departures = 0
for impact in range(400):
    wait = rng.exponential(1 / impact_test, state.size)
    react = rng.random(state.size) < s_test[state]
    if impact >= 100:
        time_in_state += np.bincount(state, weights=wait, minlength=4)
        departures += np.sum(react & (state == 3))
    state = (state + react) % 4
tau_test = 1 / (s_test * impact_test)
simulated_rate = departures / time_in_state.sum()
# Tolerances cover the sampling noise of about 3e5 departures
assert np.isclose(simulated_rate, 1 / tau_test.sum(), rtol=0.01)
assert np.allclose(time_in_state / time_in_state.sum(),
                   tau_test / tau_test.sum(), atol=0.005)

# Worked example, SI units inside the program
kB, e = const.k, const.e
pressure_mTorr, temperature = 10.0, 300.0
pressure = pressure_mTorr * 1e-3 * const.torr
mass_F_u = 18.998
mass_F = mass_F_u * const.atomic_mass
lattice = const.physical_constants["lattice parameter of silicon"][0]
site_density, layer = 2 / lattice**2, lattice / 4
n_Si = 8 / lattice**3
s = np.array([0.1, 0.01, 0.002, 0.001])
barrier_eV, prefactor = 0.3, 1e13

flux = pressure / np.sqrt(2 * np.pi * mass_F * kB * temperature)
gas_density = pressure / (kB * temperature)
v0 = np.sqrt(2 * kB * temperature / mass_F)
flux_integral = gas_density * v0 * quad(
    lambda x: x * np.exp(-x * x) / np.sqrt(np.pi), 0, 10)[0]
assert np.isclose(flux, flux_integral, rtol=1e-8)

impact_rate = flux / site_density
k_dep = prefactor * np.exp(-barrier_eV * e / (kB * temperature))
rates = np.append(s * impact_rate, k_dep)
waits = 1 / rates
cycle = waits.sum()
spread = np.sqrt((waits**2).sum())
Q_ex = ring_generator(rates)
pop = steady_population(Q_ex)
assert np.allclose(pop, waits / cycle, rtol=1e-6, atol=1e-12)
J = rates[3] * pop[3]
assert np.isclose(J, 1 / cycle, rtol=1e-8)
to_nm_min = 1e9 * 60
etch = site_density * J / n_Si * to_nm_min
assert np.isclose(etch, flux / (n_Si * (1 / s).sum()) * to_nm_min, rtol=1e-6)
uptake = (rates[:4] * pop[:4]).sum() * site_density / flux
assert np.isclose(uptake, 4 / (1 / s).sum(), rtol=1e-6)
eigen_real = np.sort(np.linalg.eigvals(Q_ex).real)
relaxation = -1 / eigen_real[-2]


def fluorination_current(new_rates):
    return new_rates[3] * steady_population(ring_generator(new_rates))[3]


doubled = rates.copy()
doubled[3] *= 2
pop_doubled = steady_population(ring_generator(doubled))
J_doubled = doubled[3] * pop_doubled[3]
assert np.isclose(pop_doubled[3] / pop_doubled[2], pop[3] / pop[2] / 2)

# Neglected effects, each added alone
ion_mA_cm2, ion_yield = 0.1, 1.0
ion_rate = ion_yield * ion_mA_cm2 * 10 / (e * site_density)
Q_ion = Q_ex.copy()
for j in (1, 2, 3):
    add_transition(Q_ion, j, 0, ion_rate)
p_ion = steady_population(Q_ion)
J_ion = rates[3] * p_ion[3] + ion_rate * p_ion[1:4].sum()

q = 0.1
side_rate = rates[2] * q / (1 - q)
Q_side = Q_ex.copy()
add_transition(Q_side, 2, 0, side_rate)
p_side = steady_population(Q_side)
J_side = rates[3] * p_side[3] + side_rate * p_side[2]
T_side = waits[0] + waits[1] + (1 - q) * waits[2:].sum()
assert np.isclose(1 / J_side, T_side, rtol=1e-6)

activation_eV, heating = 0.1, 10.0
hot = temperature + heating
hot_rates = rates.copy()
hot_rates[:4] *= np.exp(activation_eV * e / kB * (1 / temperature - 1 / hot))
hot_rates[4] = prefactor * np.exp(-barrier_eV * e / (kB * hot))
J_hot = fluorination_current(hot_rates)

loss_probability = 1e-4
Q_loss = Q_ex.copy()
for j in (1, 2, 3):
    add_transition(Q_loss, j, j - 1, loss_probability * impact_rate)
J_loss = rates[3] * steady_population(Q_loss)[3]

slow, fast = rates.copy(), rates.copy()
slow[3] *= 0.5
fast[3] *= 1.5
J_mixed = (fluorination_current(slow) + fluorination_current(fast)) / 2

diffusivity_cm2_s, gap_cm = 4000.0, 5.0
mean_speed = np.sqrt(8 * kB * temperature / (np.pi * mass_F))
supply = uptake * mean_speed / 4 * gap_cm * 1e-2 / (diffusivity_cm2_s * 1e-4)
J_depleted = fluorination_current(
    np.append(rates[:4] / (1 + supply), rates[4]))

Q_start1 = np.zeros((5, 5))
for j in range(4):
    add_transition(Q_start1, j, j + 1, rates[j])
add_transition(Q_start1, 4, 1, rates[4])
J_start1 = rates[3] * steady_population(Q_start1)[3]
assert np.isclose(1 / J_start1, cycle - waits[0], rtol=1e-6)

shared = np.append(rates[:4] / 2, rates[4])
etch_shared = 2 * site_density * fluorination_current(shared) / n_Si * to_nm_min
assert np.isclose(etch_shared, etch, rtol=1e-6)


def change(new_J):
    return 100 * (new_J / J - 1)


print(f"F partial pressure: {pressure_mTorr:.0f} mTorr")
print(f"Gas and surface temperature: {temperature:.0f} K")
print(f"F atomic mass: {mass_F_u:.3f} u")
print(f"Si lattice parameter: {lattice*1e9:.4f} nm")
print(f"Si(100) site density: {site_density*1e-4:.3e} cm^-2")
print(f"Si(100) layer spacing: {layer*1e9:.4f} nm")
print(f"Si atomic density: {n_Si*1e-6:.3e} cm^-3")
print(f"F flux: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Impacts per site: {impact_rate:.1f} s^-1")
print(f"SiF4 departure barrier: {barrier_eV:.2f} eV")
print(f"SiF4 departure prefactor: {prefactor:.1e} s^-1")
for j in range(4):
    print(f"State {j}: reaction probability {s[j]:.3f}")
for j in range(5):
    print(f"State {j}: exit rate {rates[j]:.4g} s^-1")
for j in range(5):
    print(f"State {j}: wait {waits[j]*1e3:.4g} ms, share {100*pop[j]:.3g} %")
print(f"Mean cycle time: {cycle*1e3:.2f} ms")
print(f"Standard deviation of cycle time: {spread*1e3:.2f} ms")
print(f"Renewal rate per site: {J:.4f} s^-1")
print(f"Slowest relaxation time: {relaxation*1e3:.2f} ms")
print(f"Etch rate: {etch:.2f} nm/min = {etch/60:.4f} nm/s")
print(f"F uptake per impact: {uptake:.5f}")
print(f"Last probability doubled: state 3 share {100*pop_doubled[3]:.2f} %")
print(f"Population ratio 3 to 2, before: {pop[3]/pop[2]:.3f}")
print(f"Population ratio 3 to 2, after: {pop_doubled[3]/pop_doubled[2]:.3f}")
print(f"Etch rate change on doubling: {change(J_doubled):+.2f} %")
print(f"Ion trial: {ion_mA_cm2:.1f} mA/cm2, {ion_yield:.0f} Si per ion")
print(f"Ion effect on etch rate: {change(J_ion):+.2f} %")
print(f"SiF2 trial: fraction leaving from state 2 = {q:.2f}")
print(f"SiF2 effect on etch rate: {change(J_side):+.2f} %")
print(f"Heating trial: {heating:.0f} K, activation {activation_eV:.2f} eV")
print(f"Heating effect on etch rate: {change(J_hot):+.2f} %")
print(f"F loss trial: probability {loss_probability:.1e} per impact")
print(f"F loss effect on etch rate: {change(J_loss):+.2f} %")
print("Unequal-site trial: last rate times 0.5 or 1.5, half each")
print(f"Unequal-site effect on etch rate: {change(J_mixed):+.2f} %")
print(f"Gas trial: D = {diffusivity_cm2_s:.0f} cm2/s, gap {gap_cm:.0f} cm")
print(f"Gas depletion effect on etch rate: {change(J_depleted):+.2f} %")
print(f"Renewal with one F bound, effect: {change(J_start1):+.2f} %")
print(f"Etch rate with doubled site density: {etch_shared:.2f} nm/min")
print("finished without a failed check")
```

Output:

```
F partial pressure: 10 mTorr
Gas and surface temperature: 300 K
F atomic mass: 18.998 u
Si lattice parameter: 0.5431 nm
Si(100) site density: 6.781e+14 cm^-2
Si(100) layer spacing: 0.1358 nm
Si atomic density: 4.994e+22 cm^-3
F flux: 4.653e+18 cm^-2 s^-1
Impacts per site: 6862.2 s^-1
SiF4 departure barrier: 0.30 eV
SiF4 departure prefactor: 1.0e+13 s^-1
State 0: reaction probability 0.100
State 1: reaction probability 0.010
State 2: reaction probability 0.002
State 3: reaction probability 0.001
State 0: exit rate 686.2 s^-1
State 1: exit rate 68.62 s^-1
State 2: exit rate 13.72 s^-1
State 3: exit rate 6.862 s^-1
State 4: exit rate 9.125e+07 s^-1
State 0: wait 1.457 ms, share 0.621 %
State 1: wait 14.57 ms, share 6.21 %
State 2: wait 72.86 ms, share 31.1 %
State 3: wait 145.7 ms, share 62.1 %
State 4: wait 1.096e-05 ms, share 4.67e-06 %
Mean cycle time: 234.62 ms
Standard deviation of cycle time: 163.58 ms
Renewal rate per site: 4.2623 s^-1
Slowest relaxation time: 43.75 ms
Etch rate: 34.72 nm/min = 0.5787 nm/s
F uptake per impact: 0.00248
Last probability doubled: state 3 share 45.05 %
Population ratio 3 to 2, before: 2.000
Population ratio 3 to 2, after: 1.000
Etch rate change on doubling: +45.05 %
Ion trial: 0.1 mA/cm2, 1 Si per ion
Ion effect on etch rate: +16.13 %
SiF2 trial: fraction leaving from state 2 = 0.10
SiF2 effect on etch rate: +10.27 %
Heating trial: 10 K, activation 0.10 eV
Heating effect on etch rate: +13.29 %
F loss trial: probability 1.0e-04 per impact
F loss effect on etch rate: -3.34 %
Unequal-site trial: last rate times 0.5 or 1.5, half each
Unequal-site effect on etch rate: -6.10 %
Gas trial: D = 4000 cm2/s, gap 5 cm
Gas depletion effect on etch rate: -4.30 %
Renewal with one F bound, effect: +0.62 %
Etch rate with doubled site density: 34.72 nm/min
finished without a failed check
```
